# Dopant reactivation limited by hydrogen molecule formation

An acceptor that has bound a hydrogen atom is passivated, and it becomes active again when the pair dissociates. In a closed layer the released atom can be trapped again, and this page treats the case in which the atom leaves the cycle of release and retrapping by joining another atom in an H₂ molecule. We derive the density of pairs as a function of annealing time, bound the error of the two approximations used, and evaluate the result for a model of boron–hydrogen pairs in silicon.

## 1. Premises and notation

All densities are numbers per unit volume, and a dot denotes a time derivative.

| Symbol | Meaning |
|---|---|
| $N$ | total acceptor density, paired and unpaired |
| $P$ | density of acceptor–hydrogen pairs (passivated density) |
| $N-P$ | density of unpaired (active) acceptors |
| $H$ | density of free atomic hydrogen |
| $M$ | density of hydrogen molecules |
| $\nu$ | dissociation rate of one pair, in s⁻¹ |
| $k$ | retrapping coefficient, in cm³/s |
| $k_m$ | event coefficient of molecule formation, in cm³/s |

The model consists of five premises.

1. **Uniform, closed layer.** The densities do not depend on position, no hydrogen enters or leaves, and $N$ is constant.
2. **Pairing.** An acceptor binds at most one hydrogen atom. Pairs dissociate at the rate $\nu P$ per unit volume and form at the rate $kH(N-P)$ per unit volume. Free hydrogen is treated as a single species.
3. **Molecule formation.** The reaction $\mathrm{H}+\mathrm{H}\to\mathrm{H_2}$ occurs $k_mH^2$ times per unit volume and time. Molecules neither dissociate nor passivate acceptors, and there is no other sink for hydrogen.
4. **Constant coefficients.** The temperature is fixed, and $\nu$, $k$ and $k_m$ are positive constants, independent of the densities.
5. **Initial state.** At $t=0$ the pair density is $P_0$, with $0<P_0<N$, and the free hydrogen density $H_0$ is such that pair formation balances dissociation.

Premise 3 fixes the convention for $k_m$: it counts reaction events. Each event makes one molecule and removes two atoms, so free hydrogen is lost to molecules at the rate $2k_mH^2$.

Two further conditions, fast exchange and little free hydrogen, are given a quantitative form in Sections 3 and 4.

## 2. Rate equations

Each dissociation turns a pair into a free atom and an active acceptor, and each retrapping event does the reverse. Adding the loss to molecules gives

$$\dot P=-\nu P+kH(N-P), \tag{1}$$

$$\dot H=\nu P-kH(N-P)-2k_mH^2, \tag{2}$$

$$\dot M=k_mH^2. \tag{3}$$

The sum of (1), (2) and twice (3) vanishes, so the total hydrogen content $P+H+2M$ is conserved. In the sum of (1) and (2) the exchange terms cancel:

$$\frac{d}{dt}(P+H)=-2k_mH^2. \tag{4}$$

Dissociation and retrapping therefore redistribute atomic hydrogen between the bound and free states, while molecule formation reduces its total amount $P+H$.

The solution stays in the region $0<P<N$, $H>0$. As long as $H\ge0$ and $P\le N$, equation (1) gives $\dot P\ge-\nu P$, so $P\ge P_0e^{-\nu t}>0$. At $P=N$ it gives $\dot P=-\nu N<0$, so $P$ cannot rise to $N$. At $H=0$ equation (2) gives $\dot H=\nu P>0$, so $H$ cannot fall to zero. We may thus divide by $P$, $N-P$ and $H$ in what follows.

## 3. Fast dissociation and retrapping

### The balance

Setting the dissociation rate $\nu P$ equal to the retrapping rate $kH(N-P)$ defines the free hydrogen density that is in equilibrium with a given pair density:

$$H_{\rm eq}(P)=K\,\frac{P}{N-P},\qquad K=\frac{\nu}{k}. \tag{5}$$

The constant $K$ is a density. It equals $H_{\rm eq}$ when half of the acceptors are passivated. Premise 5 states that $H_0=H_{\rm eq}(P_0)$.

To find how quickly the exchange restores this balance, leave out the molecular term for the moment. The sum $S=P+H$ is then constant, and (2) becomes

$$\dot H=\nu(S-H)-kH(N-S+H).$$

The derivative of the right side with respect to $H$ is $-\nu-k(N-S+H)-kH$. A small departure from balance therefore decays as $e^{-\lambda t}$, with

$$\lambda=\nu+k(N-P)+kH_{\rm eq}. \tag{6}$$

### The condition for fast exchange

A free atom is retrapped at the rate $k(N-P)$ and is lost to a molecule at the rate $2k_mH$. At $H=H_{\rm eq}$ the ratio of the second rate to the first is

$$\varepsilon(P)=\frac{2k_mH_{\rm eq}}{k(N-P)}=\frac{2k_mH_{\rm eq}^2}{\nu P}=\frac{2k_mKP}{k(N-P)^2}. \tag{7}$$

The second form follows from $k(N-P)=\nu P/H_{\rm eq}$, and the third from (5). **Fast exchange** means $\varepsilon\ll1$: a released atom is far more likely to be retrapped than to end in a molecule. By the third form, this limit is reached when $\nu$ and $k$ grow together at fixed $K$ and $k_m$.

Under this condition we replace $H$ by $H_{\rm eq}(P)$ in (4). Section 6 proves that the relative error in $H$ is smaller than $\varepsilon_0=\varepsilon(P_0)$.

## 4. The slow equation

With $H=H_{\rm eq}(P)$, the chain rule gives $\dot H=\eta\dot P$, where

$$\eta(P)=\frac{dH_{\rm eq}}{dP}=K\,\frac{(N-P)+P}{(N-P)^2}=\frac{KN}{(N-P)^2}. \tag{8}$$

Equation (4) then becomes a closed equation for the pair density:

$$(1+\eta)\,\dot P=-2k_mK^2\,\frac{P^2}{(N-P)^2}. \tag{9}$$

On the left, the term 1 represents hydrogen supplied by the pairs and the term $\eta$ represents hydrogen supplied by the shrinking free population.

**Little free hydrogen** means $\eta\ll1$. This condition implies $H_{\rm eq}\ll P$, because

$$\frac{H_{\rm eq}}{P}=\frac{K}{N-P}=\eta\,\frac{N-P}{N}<\eta .$$

The same relation shows that $\eta$ exceeds $H_{\rm eq}/P$ by the factor $N/(N-P)$, which is large near full passivation. The condition to check is therefore $\eta\ll1$, the stronger of the two.

Dropping $\eta$ beside 1 in (9) leaves

$$\dot P=-2k_mK^2\,\frac{P^2}{(N-P)^2}. \tag{10}$$

By (7), this can also be written $\dot P=-\varepsilon\nu P$. Of the $\nu P$ dissociations per unit volume and time, the fraction $\varepsilon$ results in a net loss of pairs. The relative rate of change of $P$ is $\varepsilon\nu$, and since $\nu<\lambda$, it is small compared with the rate (6) at which the balance is restored.

Both $\varepsilon$ and $\eta$ increase with $P$ on $0<P<N$, and $P$ decreases with time. If $\varepsilon_0$ and $\eta_0=\eta(P_0)$ are small, both conditions hold for the whole anneal.

## 5. Integration

Separate the variables in (10):

$$-\frac{(N-P)^2}{P^2}\,dP=2k_mK^2\,dt .$$

As time runs from $0$ to $t$, the pair density runs from $P_0$ down to $P$. Exchanging the limits absorbs the minus sign, so

$$F(P)\equiv\int_P^{P_0}\frac{(N-P')^2}{P'^2}\,dP'=2k_mK^2\,t. \tag{11}$$

Expanding the square splits the integrand into three terms,

$$\frac{(N-P')^2}{P'^2}=\frac{N^2}{P'^2}-\frac{2N}{P'}+1,$$

with the antiderivative $-N^2/P'-2N\ln P'+P'$. Its value at $P_0$ minus its value at $P$ gives the **reactivation law**

$$\boxed{\,N^2\left(\frac1P-\frac1{P_0}\right)-2N\ln\frac{P_0}{P}+P_0-P=2k_m\left(\frac{\nu}{k}\right)^2t\,} \tag{12}$$

It holds under premises 1–5 with $\varepsilon_0\ll1$ and $\eta_0\ll1$. Each side has the dimension of a density.

For a form without dimensions, introduce the passivated fractions $p=P/N$ and $p_0=P_0/N$ and divide (12) by $N$:

$$\Delta f\equiv f(p)-f(p_0)=\frac{t}{\tau},\qquad f(p)=\frac1p+2\ln p-p, \tag{13}$$

with the time scale

$$\tau=\frac{N}{2k_mK^2}=\frac{Nk^2}{2k_m\nu^2}. \tag{14}$$

The derivative $f'(p)=-(1-p)^2/p^2$ is negative on $0<p<1$, and $f$ grows without bound as $p\to0$. Equation (13) therefore has one solution $p$ in $0<p\le p_0$ for each $t\ge0$, and this solution decreases monotonically to zero.

## 6. Bounds on the error

We now return to the full equations (1) and (2), assume $\varepsilon_0<1$, and enclose the time they need to reach a given $P$ between two explicit expressions.

### The free hydrogen stays close to balance

Define $w=H/H_{\rm eq}(P)$, which starts at $w=1$ by premise 5. From (5), the retrapping rate is $kH(N-P)=w\nu P$. From (7), the molecular loss is $2k_mH^2=\varepsilon w^2\nu P$. Equations (1) and (2) become

$$\dot P=-\nu P(1-w),\qquad \dot H=\nu P\left(1-w-\varepsilon w^2\right). \tag{15}$$

Differentiating $H=wH_{\rm eq}$ gives $H_{\rm eq}\dot w=\dot H-w\eta\dot P$. Insert (15) and use $\nu P/H_{\rm eq}=k(N-P)$:

$$\dot w=k(N-P)\left[(1-w)(1+\eta w)-\varepsilon w^2\right]. \tag{16}$$

At $w=1$ the square bracket equals $-\varepsilon$, which is negative. Hence $w$ falls below 1 immediately and cannot return to 1. By (15), $P$ then decreases strictly, so $\varepsilon\le\varepsilon_0$ at all times.

At $w=1-\varepsilon_0$ the first term in the bracket is at least $\varepsilon_0$ and the second has a magnitude of at most $\varepsilon_0(1-\varepsilon_0)^2$. The bracket is positive there, so $w$ cannot fall to that value. Together,

$$1-\varepsilon_0<w\le1. \tag{17}$$

This proves the statement made at the end of Section 3.

### The time to reach a given pair density

Divide (4) by $-H^2$:

$$2k_m=-\frac{\dot P}{H^2}+\frac{d}{dt}\frac1H .$$

Since $P$ decreases strictly, it can serve as the integration variable in the first term. The time $t_{\rm full}$ at which the full equations reach $P$ obeys

$$2k_mt_{\rm full}=\int_P^{P_0}\frac{dP'}{H^2}+\frac1H-\frac1{H_0}.$$

Insert $H=wKp/(1-p)$, multiply by $K^2/N$ and write $\kappa=K/N$:

$$\frac{t_{\rm full}}{\tau}=\int_p^{p_0}\frac{(1-p')^2}{w^2p'^2}\,dp'+\kappa\left[\frac{1-p}{wp}-\frac{1-p_0}{p_0}\right]. \tag{18}$$

Here $w$ is taken at $p'$ inside the integral and at $p$ outside it. Both terms grow when $w$ is lowered. Putting $w=1$ therefore gives a lower bound $t_-$, and putting $w=1-\varepsilon_0$ gives an upper bound $t_+$:

$$\frac{t_-}{\tau}=\Delta f+\kappa\left(\frac1p-\frac1{p_0}\right), \tag{19}$$

$$\frac{t_+}{\tau}=\frac{\Delta f}{(1-\varepsilon_0)^2}+\kappa\left(\frac1p-\frac1{p_0}\right)+\frac{\kappa\,\varepsilon_0}{1-\varepsilon_0}\,\frac{1-p}{p}. \tag{20}$$

The last term of (20) comes from writing $1/(1-\varepsilon_0)=1+\varepsilon_0/(1-\varepsilon_0)$.

The lower bound is the solution of (9) with $\eta$ retained. Indeed, $\eta=\kappa/(1-p)^2$, so the additional term in the separated equation is

$$\int_p^{p_0}\eta\,\frac{(1-p')^2}{p'^2}\,dp'=\kappa\left(\frac1p-\frac1{p_0}\right)\le\eta_0\,\Delta f ,$$

where the inequality follows from $\eta\le\eta_0$.

The time $t=\tau\Delta f$ given by the reactivation law thus satisfies $t<t_-\le t_{\rm full}\le t_+$ for $p<p_0$: the law underestimates the time needed. Because $\kappa=\eta_0(1-p_0)^2$, the ratios $t_-/t$ and $t_+/t$ both tend to 1 when $\varepsilon_0$ and $\eta_0$ tend to zero at fixed $p$ and $p_0$. This establishes (12) as the limit of the full equations.

## 7. Consequences of the law

**One combination of coefficients.** A plot of the left side of (12) against $t$ is a straight line through the origin with slope $2k_m(\nu/k)^2$. Sets of coefficients that share this value and satisfy the two conditions give the same curve $P(t)$ in (12), so the slope does not determine $\nu$ separately.

**Dependence on doping.** At fixed coefficients and $p_0$, both $\varepsilon_0$ and $\eta_0$ are proportional to $1/N$, by (7) and (8). As long as $N$ is large enough that $\varepsilon_0\ll1$ and $\eta_0\ll1$, the time to go from $p_0$ to $p$ is proportional to $N$, by (13) and (14). The reason is that $H_{\rm eq}=Kp/(1-p)$ depends on the passivated fraction and not on $N$. At a given $p$, the rate of molecule formation $k_mH_{\rm eq}^2$ is therefore independent of $N$, while the bound hydrogen to be removed, $N(p_0-p)$, is proportional to $N$.

**Dependence on temperature.** Suppose that $\nu$, $k$ and $k_m$ follow Arrhenius laws with constant prefactors and activation energies $E_d$, $E_k$ and $E_m$. Inserting these in (14) gives, for anneals at different temperatures $T$,

$$\tau\propto\exp\left(\frac{2E_d-2E_k+E_m}{k_BT}\right), \tag{21}$$

where $k_B$ is the Boltzmann constant. The activation energy of reactivation is $2E_d-2E_k+E_m$. The factors of 2 arise because the molecular rate is quadratic in $H_{\rm eq}$, which is proportional to $\nu/k$.

**Near full passivation.** Let $a=1-p$ be the active fraction and $a_0=1-p_0$ its initial value. Since $f(1)=0$,

$$f(1-a)=\int_0^a\frac{x^2}{(1-x)^2}\,dx=\frac{a^3}{3}+\frac{a^4}{2}+\dots$$

For $a\ll1$, equation (13) reduces to

$$a\simeq\left(a_0^3+\frac{3t}{\tau}\right)^{1/3}. \tag{22}$$

The active density grows as $t^{1/3}$ in the range $a_0^3\ll3t/\tau\ll1$. The initial active fraction must still satisfy the two conditions, which now read $a_0^2\gg\kappa$ and $a_0^2\gg2k_m\kappa p_0/k$.

**Late times.** As $p\to0$, the product $pf(p)=1+2p\ln p-p^2$ tends to 1. Equation (13) then gives $pt/\tau\to1$, or

$$P\simeq\frac{N\tau}{t}=\frac{N^2}{2k_mK^2\,t}. \tag{23}$$

This tail is independent of $P_0$. It is that of a second-order decay, $\dot P=-2k_m(K/N)^2P^2$, which is (10) with $N-P$ replaced by $N$. Integrating that decay from $P_0$ gives the first term of (12), so the logarithmic and linear terms account for the acceptors that are occupied and cannot retrap.

## 8. Illustration: boron–hydrogen pairs in silicon

Consider a uniform silicon layer with a boron density $N$ of 10¹⁷ cm⁻³, annealed at 180 °C, or 453.15 K. The following are assumed parameters of a model, and the results below belong to that model.

- Dissociation follows $\nu=\nu_0\exp(-E_d/k_BT)$, with an assumed $\nu_0$ of 10¹⁴ s⁻¹ and an assumed $E_d$ of 1.25 eV.
- The assumed retrapping coefficient $k$ at this temperature is 5 × 10⁻¹⁴ cm³/s.
- The assumed event coefficient $k_m$ at this temperature is 10⁻¹⁵ cm³/s.
- The assumed initial passivated fraction $p_0$ is 0.9.

**Scales.** The dissociation rate $\nu$ is 1.25 s⁻¹, so $K$ is 2.51 × 10¹³ cm⁻³. Equation (5) gives an initial free hydrogen density of 2.26 × 10¹⁴ cm⁻³. By (6), the balance is initially restored in a time $1/\lambda$ of 0.00195 s, whereas the time scale $\tau$ of (14) is 7.96 × 10⁴ s, or 22.1 h.

**Conditions.** Equations (7) and (8) give $\varepsilon_0$ = 9.02 × 10⁻⁴ and $\eta_0$ = 0.0251. Both are small compared with 1, so (12) applies for the whole anneal.

**Time to activate half of the boron.** At $P=N/2$, the three terms on the left of (12), divided by $N$, are:

- $1/p-1/p_0$ = 0.8889;
- $2\ln(p_0/p)$ = 1.1756, to be subtracted;
- $p_0-p$ = 0.4000.

They combine to $\Delta f$ = 0.1133, and multiplication by $\tau$ gives 2.51 h. Keeping the first term alone would overestimate this time by a factor of 7.84.

**The whole curve.** The table lists the time $t$ from (12) for five passivated fractions. The last two columns give the amounts by which the bounds (19) and (20) exceed $t$; the solution of the full rate equations lies between them.

| $P/N$ | Active boron (cm⁻³) | $t$ (h) | $t_-/t-1$ (%) | $t_+/t-1$ (%) |
|---|---|---|---|---|
| 0.8 | 2.0 × 10¹⁶ | 0.0735 | 1.0 | 1.2 |
| 0.7 | 3.0 × 10¹⁶ | 0.328 | 0.54 | 0.72 |
| 0.5 | 5.0 × 10¹⁶ | 2.51 | 0.20 | 0.38 |
| 0.3 | 7.0 × 10¹⁶ | 13.8 | 0.089 | 0.27 |
| 0.1 | 9.0 × 10¹⁶ | 117 | 0.042 | 0.22 |

In every row the full equations take less than 2 % longer than (12) predicts. Solving (13) for $p$ at a given time shows that an anneal of one hour leaves a passivated fraction of 0.599, which corresponds to an active boron density of 4.01 × 10¹⁶ cm⁻³.

**The effect of retrapping.** Without retrapping, equation (1) would give $P=P_0e^{-\nu t}$, and half of the boron would be active after $\ln(2p_0)/\nu$, which is 0.469 s. With retrapping, at $P=N/2$ there are $1/\varepsilon$ = 5.0 × 10⁴ dissociations for each net loss of a pair, and the model layer takes 1.9 × 10⁴ times as long to reach that state.